# Why the Perdew-Zunger correction of Bloch orbitals vanishes in a crystal: verification in Python

```python
"""Perdew-Zunger self-interaction of extended orbitals in a crystal.

Result under test: S = E_H[n] + E_xc[n,0] of one orbital spread over a
volume L^3 vanishes as 1/L; Bloch orbitals feel no first-order force from
mixing different k, and a force of order 1/L from mixing bands at equal k.
The PZ correction per orbital is -S.  A Wannier orbital keeps a finite S.

Hartree atomic units.  A: lattice constant, L = cells*A: crystal edge,
ALPHA: exponent of the site Gaussian, n: orbital density (one spin),
kappa: clumping factor A * integral over one cell of g^(4/3), where g is
the orbital density normalized to one per cell.
Coulomb interaction: nearest image in the periodic cubic crystal.
"""
import itertools
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import dblquad
from scipy.special import erfc
from pyscf.dft import libxc

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
A, ALPHA = 6.0, 0.15
POINTS = 9                       # grid points per cell edge
H = A / POINTS
CX = 0.75 * (6 / np.pi) ** (1 / 3)
# Perdew-Zunger parametrization, full polarization, r_s >= 1
GAMMA, BETA1, BETA2 = -0.0843, 1.3981, 0.2611
CC = -GAMMA / BETA2 * (4 * np.pi / 3) ** (1 / 3)
PHI0 = 3 * np.log(2 + np.sqrt(3)) - np.pi / 2   # integral of 1/r, unit cube


def origin_constant():
    """Value of H/r to use at r = 0 so that grid sums of f(r)/r are
    accurate for smooth f: minus the Ewald potential at a site of a unit
    cubic lattice of unit charges in a neutralizing background."""
    total = -3.0
    for site in itertools.product(range(-4, 5), repeat=3):
        d2 = sum(i * i for i in site)
        if d2:
            d = np.sqrt(d2)
            total += erfc(np.sqrt(np.pi) * d) / d
            total += np.exp(-np.pi * d2) / (np.pi * d2)
    return -total


ORIGIN = origin_constant()


def correlation_per_electron(n):
    rs = (3 / (4 * np.pi * np.maximum(n, 1e-200))) ** (1 / 3)
    return GAMMA / (1 + BETA1 * np.sqrt(rs) + BETA2 * rs)


def xc_parts(n, copies=1):
    weight = copies * H ** 3
    return np.array([-CX * weight * np.sum(n ** (4 / 3)),
                     weight * np.sum(n * correlation_per_electron(n))])


def self_parts(n, kernel, copies=1):
    """Hartree, exchange, correlation self-energy of one orbital density."""
    v = np.fft.ifftn(np.fft.fftn(n) * np.fft.fftn(kernel)).real * H ** 3
    hartree = 0.5 * copies * H ** 3 * np.sum(n * v)
    return np.concatenate(([hartree], xc_parts(n, copies)))


def coulomb_kernel(cells):
    """Nearest-image 1/r on the grid of the whole crystal.

    The kink of the interaction at the cube faces leaves a quadrature
    error of order H^2/L^3; a uniform shift removes it from the mean.
    """
    size = cells * POINTS
    i = np.arange(size)
    d2 = (np.minimum(i, size - i) * H) ** 2
    r = np.sqrt(d2[:, None, None] + d2[None, :, None] + d2[None, None, :])
    r[0, 0, 0] = H / ORIGIN
    w = 1 / r
    return w + (PHI0 / (cells * A) - w.mean())


def fold(kernel, cells):
    """Kernel acting on cell-periodic densities, summed over all cells."""
    shape = (cells, POINTS) * 3
    return kernel.reshape(shape).sum(axis=(0, 2, 4))


def product3(fx, fy, fz):
    return fx[:, None, None] * fy[None, :, None] * fz[None, None, :]


def bloch_factor(index, cells, p_type=False):
    """Normalized 1D Bloch sum with k = 2 pi index / (cells A)."""
    x = np.arange(cells * POINTS) * H
    total = np.zeros(x.size, complex)
    for site in range(-4, cells + 5):
        d = x - site * A
        shape = d if p_type else 1.0
        phase = np.exp(2j * np.pi * index * site / cells)
        total += phase * shape * np.exp(-ALPHA * d ** 2)
    return total / np.sqrt(H * np.sum(abs(total) ** 2))


# Constants against quadrature and against libxc
face = dblquad(lambda u, v: 1 / np.sqrt(1 + u * u + v * v), -1, 1, -1, 1)[0]
assert abs(0.75 * face - PHI0) < 1e-7
trial = np.array([1e-2, 1e-4, 1e-6])
reference = libxc.eval_xc("LDA,PZ", (trial, 0 * trial), spin=1)[0]
ours = -CX * trial ** (1 / 3) + correlation_per_electron(trial)
assert np.allclose(ours, reference, rtol=1e-5, atol=0)

print(f"lattice constant {A:.1f} bohr, Gaussian exponent {ALPHA:.2f} bohr^-2")
print(f"C_x = {CX:.4f}, C_c = {CC:.4f}, phi0 = {PHI0:.4f} (hartree bohr)")
print(f"gamma = {GAMMA} hartree, beta1 = {BETA1}, beta2 = {BETA2}")

# Smooth spreading: a Gaussian orbital and the same orbital twice as wide
kernel9 = coulomb_kernel(9)
grid = np.arange(9 * POINTS)
dist = np.minimum(grid, grid.size - grid) * H
gauss = []
for exponent in (ALPHA, ALPHA / 4):
    line = np.sqrt(2 * exponent / np.pi) * np.exp(-2 * exponent * dist ** 2)
    gauss.append(self_parts(product3(line, line, line), kernel9))
    # exact Hartree self-energy of a Gaussian density
    assert abs(gauss[-1][0] - np.sqrt(exponent / np.pi)) < 1e-4
ratio = gauss[1] / gauss[0]
assert abs(ratio[0] - 0.5) < 1e-3 and abs(ratio[1] - 0.5) < 1e-3
assert 0.5 < ratio[2] < 1.0      # correlation falls more slowly at first
print("Gaussian orbital: E_H, E_x, E_c in hartree")
for name, parts in zip(("compact", "twice as wide"), gauss):
    print(f"  {name}: {parts[0]:.4f} {parts[1]:.4f} {parts[2]:.4f}")
print("  ratios wide/compact:", " ".join(f"{q:.3f}" for q in ratio))

# Bloch orbitals: average over the filled band, and force at equal k
sizes = (3, 9, 15, 21)
band, force = {}, {}
STEP = 1e-3
for cells in sizes:
    full_kernel = kernel9 if cells == 9 else coulomb_kernel(cells)
    kernel = fold(full_kernel, cells)
    lines = [abs(bloch_factor(m, cells)[:POINTS]) ** 2
             for m in range((cells + 1) // 2)]
    total = np.zeros(3)
    for ks in itertools.product(range(len(lines)), repeat=3):
        weight = 2 ** sum(m > 0 for m in ks)     # k and -k are equivalent
        n = product3(*(lines[m] for m in ks))
        total += weight * self_parts(n, kernel, cells ** 3)
    band[cells] = total / cells ** 3

    s = bloch_factor(cells // 3, cells)          # k_x = 2 pi / (3 A)
    p = bloch_factor(cells // 3, cells, p_type=True)
    p = p - s * H * np.vdot(s, p)
    p = p / np.sqrt(H * np.sum(abs(p) ** 2))
    energies = []
    for angle in (STEP, -STEP):
        mixed = np.cos(angle) * s + 1j * np.sin(angle) * p
        n = product3(abs(mixed[:POINTS]) ** 2, lines[0], lines[0])
        energies.append(self_parts(n, kernel, cells ** 3).sum())
    force[cells] = abs(energies[0] - energies[1]) / (2 * STEP)

print("Bloch band average: M, L/bohr, E_H, E_x, E_c, S (hartree), L*S")
for cells in sizes:
    e, length = band[cells], cells * A
    print(f"  {cells:2d} {length:5.0f} {e[0]:.5f} {e[1]:.5f} {e[2]:.5f}"
          f" {e.sum():.5f} {length * e.sum():.3f}")
sums = [abs(band[c].sum()) for c in sizes]
assert all(b < a for a, b in zip(sums, sums[1:]))
excess = {c: c * A * band[c][0] - PHI0 / 2 for c in (9, 21)}
assert abs(excess[21] / excess[9] * (21 / 9) ** 2 - 1) < 0.1
assert abs(21 * band[21][1] / (9 * band[9][1]) - 1) < 1e-3
kappa = -21 * A * band[21][1] / CX
for cells in (9, 15, 21):
    assert abs(band[cells][2]) < CC * kappa / (cells * A)
assert kappa > 1
limit = PHI0 / 2 - (CX + CC) * kappa
print(f"band clumping factor kappa = {kappa:.4f}")
print(f"limit of L*S for the band = {limit:.3f} hartree bohr")
print(f"Hartree ripple in L*E_H at M=9, 21: {excess[9]:.5f},"
      f" {excess[21]:.5f} hartree bohr")

# Slow correlation limit, followed for the orbital at k = 0
line = abs(bloch_factor(0, 3)[:POINTS]) ** 2
cell_density = 27 * product3(line, line, line)   # one electron per cell
kappa0 = A * H ** 3 * np.sum(cell_density ** (4 / 3))
limit0 = PHI0 / 2 - (CX + CC) * kappa0
print(f"k=0 orbital: kappa = {kappa0:.4f}, limit L*S = {limit0:.4f}"
      " hartree bohr")
for cells in (10 ** 2, 10 ** 4, 10 ** 6):
    xc = xc_parts(cell_density / cells ** 3, cells ** 3)
    scaled = PHI0 / 2 + cells * A * xc.sum()
    print(f"  M = {cells}: L*S = {scaled:.4f} hartree bohr")
assert abs(scaled - limit0) < 0.005

# Force from mixing with the p-type band at equal k
power = np.log(force[21] / force[9]) / np.log(21 / 9)
assert -1.2 < power < -0.8
print("equal-k force dS/dangle (hartree) for M = 3, 9, 15, 21:")
print("  " + " ".join(f"{force[c]:.3e}" for c in sizes))
print(f"  power of L between M=9 and M=21: {power:.3f}")

# Different k: first-order change vanishes for each energy part
kernel3 = coulomb_kernel(3)
fa, fb = bloch_factor(0, 3), bloch_factor(1, 3)
side = abs(fa) ** 2


def pair_energy(angle, phase):
    c, t = np.cos(angle), np.sin(angle)
    first = c * fa + phase * t * fb
    second = -np.conj(phase) * t * fa + c * fb
    return sum(self_parts(product3(abs(f) ** 2, side, side), kernel3)
               for f in (first, second))


def pair_slope(angle, phase):
    return (pair_energy(angle + STEP, phase)
            - pair_energy(angle - STEP, phase)) / (2 * STEP)


slopes = np.array([pair_slope(0.0, phase) for phase in (1, 1j)])
control = pair_slope(0.4, 1)
assert np.max(abs(slopes)) < 1e-6
assert abs(control[0]) > 1e-3    # away from Bloch orbitals a force exists
print(f"different k, M=3: largest slope at angle 0 = "
      f"{np.max(abs(slopes)):.1e} hartree")
print(f"  Hartree slope at angle 0.4 rad = {control[0]:.4f} hartree")

# Wannier orbital of the same band: same total density, finite S
wannier = {}
for cells, kernel in ((3, kernel3), (9, kernel9)):
    factors = [bloch_factor(m, cells) for m in range(cells)]
    w = sum(factors) / np.sqrt(cells)
    bloch_total = sum(abs(f) ** 2 for f in factors)
    shifted = sum(abs(np.roll(w, j * POINTS)) ** 2 for j in range(cells))
    assert np.allclose(bloch_total, shifted, atol=1e-10)
    line = abs(w) ** 2
    n = product3(line, line, line)
    assert n.max() < 3 / (4 * np.pi)             # r_s > 1 everywhere
    wannier[cells] = self_parts(n, kernel)
assert abs(wannier[9].sum() - wannier[3].sum()) < 5e-4
assert wannier[9].sum() > 2 * abs(band[21].sum())
print("Wannier orbital: M, E_H, E_x, E_c, S (hartree)")
for cells, e in wannier.items():
    print(f"  {cells} {e[0]:.4f} {e[1]:.4f} {e[2]:.4f} {e.sum():.4f}")
for name, value in (("Bloch, M=21", -band[21].sum()),
                    ("Wannier, M=9", -wannier[9].sum())):
    print(f"PZ correction per cell, {name}: {value:.4f} hartree"
          f" = {value * HARTREE_EV:.3f} eV")

print("done: every assertion held")
```

Output:

```
lattice constant 6.0 bohr, Gaussian exponent 0.15 bohr^-2
C_x = 0.9305, C_c = 0.5205, phi0 = 2.3801 (hartree bohr)
gamma = -0.0843 hartree, beta1 = 1.3981, beta2 = 0.2611
Gaussian orbital: E_H, E_x, E_c in hartree
  compact: 0.2186 -0.1868 -0.0193
  twice as wide: 0.1093 -0.0934 -0.0136
  ratios wide/compact: 0.500 0.500 0.701
Bloch band average: M, L/bohr, E_H, E_x, E_c, S (hartree), L*S
   3    18 0.06764 -0.06513 -0.01112 -0.00861 -0.155
   9    54 0.02209 -0.02177 -0.00551 -0.00519 -0.280
  15    90 0.01323 -0.01306 -0.00382 -0.00365 -0.328
  21   126 0.00945 -0.00933 -0.00297 -0.00285 -0.359
band clumping factor kappa = 1.2634
limit of L*S for the band = -0.643 hartree bohr
Hartree ripple in L*E_H at M=9, 21: 0.00308, 0.00057 hartree bohr
k=0 orbital: kappa = 1.1324, limit L*S = -0.4530 hartree bohr
  M = 100: L*S = -0.3127 hartree bohr
  M = 10000: L*S = -0.4357 hartree bohr
  M = 1000000: L*S = -0.4513 hartree bohr
equal-k force dS/dangle (hartree) for M = 3, 9, 15, 21:
  1.151e-02 4.484e-03 2.802e-03 2.050e-03
  power of L between M=9 and M=21: -0.924
different k, M=3: largest slope at angle 0 = 8.9e-10 hartree
  Hartree slope at angle 0.4 rad = 0.0207 hartree
Wannier orbital: M, E_H, E_x, E_c, S (hartree)
  3 0.2203 -0.1885 -0.0194 0.0124
  9 0.2205 -0.1886 -0.0194 0.0124
PZ correction per cell, Bloch, M=21: 0.0028 hartree = 0.077 eV
PZ correction per cell, Wannier, M=9: -0.0124 hartree = -0.338 eV
done: every assertion held
```
